# Clock Transitions of Bismuth Donors in Silicon below 300 mT: a program that tests the result

```python
"""
Clock transitions of a bismuth donor in silicon (S = 1/2, I = 9/2).

Result under test: with H/h = A I.S + ge B Sz - gn B Iz, total projection m,
g = ge + gn, x = g B / A and s_m = sqrt(25 - m^2), the transitions with
|delta m| = 1 that have df/dB = 0 below 300 mT form four doublets, one for each
pair (k-1, k), k = 0, -1, -2, -3, centred at
    x0 = -((k-1) s_k + k s_{k-1}) / (s_k + s_{k-1}),
    f0 = (A/2) sqrt((s_k + s_{k-1})^2 + 1).
The doublet fields are B0 +- gn/c, with c the curvature d2f/dB2.
Internal units: frequency in GHz, field in mT. A level is named (m, branch),
branch +1 for the upper and -1 for the lower state of a given m.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

A = 1.475                                   # hyperfine constant, GHz
g_factor = 2.000                            # rough donor electron g factor
ge = g_factor * const.value("Bohr magneton") / const.h * 1e-12   # GHz/mT
gn = 7.0e-6                                 # rough nuclear value, GHz/mT
g = ge + gn


def spin_matrices(j):
    proj = np.arange(j, -j - 1, -1)
    raising = np.diag(np.sqrt(j * (j + 1) - proj[1:] * (proj[1:] + 1)), 1)
    return np.diag(proj), raising


sz, sp = spin_matrices(0.5)
iz, ip = spin_matrices(4.5)
Sz, Sp = np.kron(sz, np.eye(10)), np.kron(sp, np.eye(10))
Iz, Ip = np.kron(np.eye(2), iz), np.kron(np.eye(2), ip)
Sx = (Sp + Sp.T) / 2
IS = Sz @ Iz + (Sp @ Ip.T + Sp.T @ Ip) / 2
Fz = Sz + Iz
quad = Iz @ Iz - 4.5 * 5.5 / 3 * np.eye(20)
dHdB = ge * Sz - gn * Iz


def hamiltonian(B, a=A, b_el=0.0, q=0.0):
    """b_el: extra field felt by the electron only; q: axial quadrupole term."""
    return a * IS + ge * (B + b_el) * Sz - gn * B * Iz + q * quad


def state(level, B, **kw):
    m, branch = level
    idx = np.where(np.abs(np.diag(Fz) - m) < 1e-9)[0]
    w, v = np.linalg.eigh(hamiltonian(B, **kw)[np.ix_(idx, idx)])
    col = 0 if branch < 0 else len(idx) - 1
    full = np.zeros(20)
    full[idx] = v[:, col]
    return w[col], full


def freq(up, low, B, **kw):
    return state(up, B, **kw)[0] - state(low, B, **kw)[0]


def slope(up, low, B, **kw):
    u, v = state(up, B, **kw)[1], state(low, B, **kw)[1]
    return u @ dHdB @ u - v @ dHdB @ v


# Spectrum: full diagonalization against the closed form
assert np.allclose(hamiltonian(50.0) @ Fz, Fz @ hamiltonian(50.0), atol=1e-12)
for B in (0.0, 13.0, 80.0, 190.0, 400.0):
    x = g * B / A
    formula = [-A / 4 - gn * B * m + r * A / 2 * np.sqrt(25 + 2 * m * x + x * x)
               for m in range(-4, 5) for r in (-1, 1)]
    formula += [-A / 4 - 5 * gn * B + A / 2 * (5 + x),
                -A / 4 + 5 * gn * B + A / 2 * (5 - x)]
    assert np.allclose(np.linalg.eigvalsh(hamiltonian(B)), np.sort(formula),
                       atol=1e-11)

# Blind scan of every pair with |delta m| <= 1 for zeros of df/dB
levels = [(m, r) for m in range(-5, 6) for r in (-1, 1)
          if abs(m) < 5 or r == 1]
grid = np.arange(0.25, 300.0, 0.5)
moments = np.empty((len(grid), len(levels)))
for i, B in enumerate(grid):
    for j, lev in enumerate(levels):
        vec = state(lev, B)[1]
        moments[i, j] = vec @ dHdB @ vec
found = {0: {}, 1: {}}
for i, lev1 in enumerate(levels):
    for j in range(i + 1, len(levels)):
        lev2 = levels[j]
        dm = lev2[0] - lev1[0]
        if dm > 1:
            continue
        diff = moments[:, j] - moments[:, i]
        for n in np.where(diff[:-1] * diff[1:] < 0)[0]:
            root = brentq(lambda B: slope(lev2, lev1, B), grid[n], grid[n + 1],
                          xtol=1e-11)
            assert (lev1, lev2) not in found[dm]
            found[dm][(lev1, lev2)] = root

# Transitions with delta m = 0: zeros at x = 1, 2, 3, 4
longitudinal = sorted(found[0].values())
assert len(longitudinal) == 4
assert np.allclose(np.array(longitudinal) * g / A, [1, 2, 3, 4], atol=1e-7)

# Transitions with |delta m| = 1: closed forms against the blind scan
rows, predicted = [], set()
for k in (0, -1, -2, -3):
    s1, s2 = np.sqrt(25 - k**2), np.sqrt(25 - (k - 1)**2)
    x0 = -((k - 1) * s1 + k * s2) / (s1 + s2)
    t = 1 / (s1 + s2)
    B0 = x0 * A / g
    f0 = A / 2 * np.sqrt((s1 + s2)**2 + 1)
    c = g**2 / (2 * A) * (1 / s1 + 1 / s2) * (1 + t * t)**-1.5
    sx = 0.25 / np.sqrt(1 + t * t)
    members = []
    for up, low, sign in (((k, 1), (k - 1, -1), 1), ((k - 1, 1), (k, -1), -1)):
        key = tuple(sorted((up, low)))
        predicted.add(key)
        root = found[1][key]
        f_root = freq(up, low, root)
        assert abs(root - (B0 + sign * gn / c)) < 1e-4
        assert abs(f_root - (f0 - sign * gn * B0)) < 1e-6
        h = 0.1
        c_num = (slope(up, low, B0 + h) - slope(up, low, B0 - h)) / (2 * h)
        assert abs(c_num / c - 1) < 1e-4 and c_num > 0
        element = state(up, B0)[1] @ Sx @ state(low, B0)[1]
        assert abs(abs(element) - sx) < 1e-10
        members.append((root, f_root))
    rows.append((k, x0, B0, f0, c, sx, members, s1, s2, t))
assert set(found[1]) == predicted and len(predicted) == 8
assert [round(r[2]) for r in rows] == [27, 80, 133, 188]

# Detailed example: the pair (-2, -1) near 80 mT, member (+,-1) <-> (-,-2)
k, x0, B0, f0, c, sx, members, s1, s2, t = rows[1]
up, low = (-1, 1), (-2, -1)
Bc, fc = members[0]

# Sensitivity to the hyperfine constant at the clock point
e = 1e-5
dfdA = (freq(up, low, Bc, a=A * (1 + e)) - freq(up, low, Bc, a=A * (1 - e))) \
    / (2 * e * A)
assert abs(dfdA - fc / A) < 1e-7

# Gaussian noise, averaged by quadrature over the exact frequencies
sigma = 0.2                                 # rms field, mT
nodes, weights = np.polynomial.hermite_e.hermegauss(20)
weights = weights / weights.sum()


def spread(function):
    values = np.array([function(sigma * y) for y in nodes])
    mean = weights @ values
    return mean, np.sqrt(weights @ (values - mean)**2)


mean_f, sd_field = spread(lambda b: freq(up, low, Bc + b))
_, sd_el_clock = spread(lambda b: freq(up, low, Bc, b_el=b))
_, sd_el_centre = spread(lambda b: freq(up, low, B0, b_el=b))
_, sd_plain = spread(lambda b: freq((5, 1), (4, -1), Bc + b))
quadratic = c * sigma**2 / np.sqrt(2)
residual = gn * ge / g
assert abs((mean_f - fc) / (c * sigma**2 / 2) - 1) < 0.01
assert abs(sd_field / quadratic - 1) < 0.01
assert abs(sd_el_centre / quadratic - 1) < 0.01
assert abs(sd_el_clock / np.hypot(residual * sigma, quadratic) - 1) < 0.01
h = 1e-3
el_slope = [(freq(up, low, B, b_el=h) - freq(up, low, B, b_el=-h)) / (2 * h)
            for B in (B0, Bc)]
assert abs(el_slope[0]) < 1e-9 and abs(el_slope[1] / residual - 1) < 1e-3

# Sizes of neglected effects
shift_A = freq(up, low, Bc, a=A * (1 + 1e-5)) - fc
q_trial = 1e-5                              # 10 kHz in GHz
Bq = brentq(lambda B: slope(up, low, B, q=q_trial), Bc - 1, Bc + 1, xtol=1e-11)
shift_q = freq(up, low, Bq, q=q_trial) - fc
A_round = 0.0005
T, density = 5.0, 1e21                      # K, donors per m^3
kT = const.k * T
boltz = np.exp(-const.h * 1e9 * np.linalg.eigvalsh(hamiltonian(Bc)) / kT)
p_up, p_low = (np.exp(-const.h * 1e9 * state(lev, Bc)[0] / kT) / boltz.sum()
               for lev in (up, low))
distance = 0.554 * density**(-1 / 3)        # mean nearest-neighbour distance
dipolar = const.mu_0 / (4 * np.pi) * (ge * 1e12 * const.h)**2 \
    / distance**3 / const.h
E_bind, m_light, m_dos = 0.070 * const.e, 0.19, 1.1   # rough values
decay = const.hbar / np.sqrt(2 * m_light * const.m_e * E_bind)
log_overlap = -2 * distance / decay / np.log(10)
Nc = 2 * (2 * np.pi * m_dos * const.m_e * kT / const.h**2)**1.5
log_ion = 0.5 * np.log10(Nc / (2 * density)) - E_bind / (2 * kT) / np.log(10)

print(f"A = {A:.3f} GHz, g = {g_factor:.3f}")
print(f"gamma_e = {ge*1e3:.3f} GHz/T, gamma_N = {gn*1e6:.1f} MHz/T")
print(f"gamma = {g*1e3:.3f} GHz/T, A/gamma = {A/g:.3f} mT")
print(f"zero-field splitting 5A = {freq((0, 1), (0, -1), 0.0):.3f} GHz")
print(f"clock transitions below 300 mT, |dm|=1: {len(found[1])}")
print("a: (+,k)-(-,k-1);  b: (+,k-1)-(-,k)")
for r in rows:
    (Ba, fa), (Bb, fb) = r[6]
    print(f"k={r[0]}: x0 = {r[1]:.4f}, B0 = {r[2]:.2f} mT, f0 = {r[3]:.4f} GHz")
    print(f"  a: B = {Ba:.3f} mT, f = {fa:.5f} GHz")
    print(f"  b: B = {Bb:.3f} mT, f = {fb:.5f} GHz")
    print(f"  curvature = {r[4]*1e6:.1f} GHz/T^2, |Sx| = {r[5]:.4f}")
print("dm=0 clock fields: " + ", ".join(f"{b:.2f}" for b in longitudinal)
      + " mT")
print("Example: k=-1, member a")
print(f"s_k = {s1:.4f}, s_(k-1) = {s2:.4f}, t = {t:.5f}")
print(f"field offset gamma_N/c = {gn/c:.4f} mT")
print(f"frequency offset gamma_N*B0 = {gn*B0*1e3:.3f} MHz")
print(f"df/dA at clock point = {dfdA:.4f}")
print(f"rms noise field = {sigma:.1f} mT")
print(f"mean shift, true field noise = {(mean_f-fc)*1e6:.2f} kHz")
print(f"rms spread, true field noise = {sd_field*1e6:.2f} kHz")
print(f"rms spread, electron-only noise at a = {sd_el_clock*1e6:.2f} kHz")
print(f"rms spread, electron-only noise at B0 = {sd_el_centre*1e6:.2f} kHz")
print(f"electron-only slope at a = {el_slope[1]*1e6:.3f} MHz/T")
print(f"rms spread, (+,5)-(-,4), same field = {sd_plain*1e3:.2f} MHz")
print("Neglected effects and input rounding")
print(f"A changed by 10 ppm: f shifts {shift_A*1e6:.1f} kHz")
print(f"quadrupole 10 kHz: f shifts {shift_q*1e6:.1f} kHz")
print(f"quadrupole 10 kHz: B shifts {(Bq-Bc)*1e3:.2f} uT")
print(f"A rounding 0.5 MHz: f {fc/A*A_round*1e3:.2f} MHz, "
      f"B {Bc/A*A_round:.3f} mT")
print(f"T = {T:.0f} K, donor density = {density*1e-6:.0e} cm^-3")
print(f"populations: lower {p_low:.4f}, upper {p_up:.4f}")
print(f"mean donor distance = {distance*1e9:.1f} nm")
print(f"dipolar coupling scale = {dipolar:.0f} Hz")
print(f"binding energy = {E_bind/const.e*1e3:.0f} meV (rough)")
print(f"light mass = {m_light:.2f} m_e, decay length = {decay*1e9:.2f} nm")
print(f"log10 of overlap factor exp(-2r/a) = {log_overlap:.1f}")
print(f"log10 of ionized fraction, no compensation = {log_ion:.1f}")
print("PASS")
```

It prints:

```
A = 1.475 GHz, g = 2.000
gamma_e = 27.992 GHz/T, gamma_N = 7.0 MHz/T
gamma = 27.999 GHz/T, A/gamma = 52.680 mT
zero-field splitting 5A = 7.375 GHz
clock transitions below 300 mT, |dm|=1: 8
a: (+,k)-(-,k-1);  b: (+,k-1)-(-,k)
k=0: x0 = 0.5051, B0 = 26.61 mT, f0 = 7.3377 GHz
  a: B = 26.675 mT, f = 7.33747 GHz
  b: B = 26.542 mT, f = 7.33784 GHz
  curvature = 105.8 GHz/T^2, |Sx| = 0.2487
k=-1: x0 = 1.5167, B0 = 79.90 mT, f0 = 7.0314 GHz
  a: B = 79.962 mT, f = 7.03087 GHz
  b: B = 79.835 mT, f = 7.03199 GHz
  curvature = 110.4 GHz/T^2, |Sx| = 0.2486
k=-2: x0 = 2.5339, B0 = 133.49 mT, f0 = 6.3725 GHz
  a: B = 133.544 mT, f = 6.37154 GHz
  b: B = 133.429 mT, f = 6.37340 GHz
  curvature = 121.9 GHz/T^2, |Sx| = 0.2483
k=-3: x0 = 3.5714, B0 = 188.14 mT, f0 = 5.2149 GHz
  a: B = 188.188 mT, f = 5.21360 GHz
  b: B = 188.095 mT, f = 5.21623 GHz
  curvature = 150.4 GHz/T^2, |Sx| = 0.2475
dm=0 clock fields: 52.68, 105.36, 158.04, 210.72 mT
Example: k=-1, member a
s_k = 4.8990, s_(k-1) = 4.5826, t = 0.10547
field offset gamma_N/c = 0.0634 mT
frequency offset gamma_N*B0 = 0.559 MHz
df/dA at clock point = 4.7667
rms noise field = 0.2 mT
mean shift, true field noise = 2.21 kHz
rms spread, true field noise = 3.12 kHz
rms spread, electron-only noise at a = 3.42 kHz
rms spread, electron-only noise at B0 = 3.12 kHz
electron-only slope at a = 6.998 MHz/T
rms spread, (+,5)-(-,4), same field = 5.26 MHz
Neglected effects and input rounding
A changed by 10 ppm: f shifts 70.3 kHz
quadrupole 10 kHz: f shifts -31.0 kHz
quadrupole 10 kHz: B shifts -1.08 uT
A rounding 0.5 MHz: f 2.38 MHz, B 0.027 mT
T = 5 K, donor density = 1e+15 cm^-3
populations: lower 0.0518, upper 0.0484
mean donor distance = 55.4 nm
dipolar coupling scale = 305 Hz
binding energy = 70 meV (rough)
light mass = 0.19 m_e, decay length = 1.69 nm
log10 of overlap factor exp(-2r/a) = -28.4
log10 of ionized fraction, no compensation = -34.5
PASS
```
